Question

How far does a heat-capacity change on melting move the liquidus of a III-V compound?

For a line compound AB that melts at Tm with entropy of fusion S per mole of pairs, in contact with a regular-solution melt with interaction parameter W, I have the liquidus

T(x) = [S·Tm + 2W(x − 1/2)²] / [S − R ln(4x(1 − x))],

where x is the atom fraction of B in the melt and R is the gas constant. One condition attached to it is that the heat capacity does not change on melting. I want to use the formula for a Ga–As melt from 10 to 50 percent As, so I cannot stay close to Tm. Where does that condition enter the derivation, what is the first correction when it is dropped, and how large is the correction over this range?

Answer

The condition enters through the Gibbs energy of fusion of the compound, which has to be carried from Tm down to the temperature of the liquidus. Call your expression T₀(x), and let the heat capacity of the stoichiometric liquid exceed that of the crystal by a constant C per mole of pairs. To first order in C the liquidus moves by

δT₁ = −C [Tm − T₀ − T₀ ln(Tm/T₀)] / [S − R ln(4x(1 − x))].

A positive C lowers the liquidus, and the shift starts with the fourth power of x − 1/2. The derivation comes first, then the numbers for a model of your melt.

1. Premises

The pressure is fixed and the melt exchanges no matter with a vapour. A is the group III element (Ga) and B the group V element (As). The solid is AB with no range of composition, and its Gibbs energy per mole of pairs is gs(T). It melts congruently at Tm, with S > 0.

The liquid is a regular solution. Its Gibbs energy per mole of atoms is

g(x, T) = (1 − x)gA + x·gB + RT[(1 − x) ln(1 − x) + x ln x] + W·x(1 − x),   (1)

where gA(T) and gB(T) belong to the pure liquids and W depends on neither x nor T. Mind the two ways of counting: W refers to a mole of atoms, whereas S and C refer to a mole of pairs, which melts to two moles of atoms.

I take W < 2RT at all temperatures considered. Then ∂²g/∂x² = RT/[x(1 − x)] − 2W is positive at every composition, and the melt does not separate into two liquids.

2. The equilibrium condition, with no assumption about heat capacities

The chemical potentials that follow from (1) are

μA = g − x ∂g/∂x = gA + RT ln(1 − x) + W·x²,

μB = g + (1 − x) ∂g/∂x = gB + RT ln x + W(1 − x)².

Moving one pair from the melt into the crystal leaves the total Gibbs energy unchanged at equilibrium, so μA + μB = gs. Write y = x − 1/2. Since x² + (1 − x)² = 1/2 + 2y²,

μA + μB = gA + gB + RT ln(x(1 − x)) + W/2 + 2Wy².

At x = 1/2 this sum equals 2g(1/2, T), the Gibbs energy of a mole of pairs in the stoichiometric liquid. Subtracting that value at the same temperature removes the pure liquids:

μA + μB = 2g(1/2, T) + RT ln(4x(1 − x)) + 2Wy².

Define the Gibbs energy of fusion as Δg(T) = 2g(1/2, T) − gs(T). The liquidus is then the solution of

Δg(T) + RT ln(4x(1 − x)) + 2Wy² = 0.   (2)

Notice that Δg is needed at the liquidus temperature T. The saturated melt is not supercooled, but the stoichiometric liquid that serves as its reference is, by the amount Tm − T.

3. Where the assumption enters

At Tm we know that Δg = 0, so the entropy of fusion there is S and the enthalpy of fusion is S·Tm. To leave Tm we need the difference C between the heat capacities of the stoichiometric liquid and the crystal at constant pressure. The mixing terms in (1) are at most linear in T and contribute nothing to a heat capacity. Hence C = cA + cB − cs, in terms of the molar heat capacities of the two pure liquids and of the compound.

For constant C, integrating dΔh = C dT and dΔs = C dT/T from Tm gives

Δh(T) = S·Tm − C(Tm − T),

Δs(T) = S − C ln(Tm/T).

Therefore

Δg(T) = Δh − TΔs = S(Tm − T) − Cφ(T),   (3)

φ(T) = Tm − T − T ln(Tm/T).

The function φ has the dimension of a temperature. Your condition is the step of deleting Cφ from (3).

Introduce the abbreviations

D = S − R ln(4x(1 − x)),   T₀ = (S·Tm + 2Wy²)/D.

Because 4x(1 − x) ≤ 1, we have D ≥ S > 0. Putting (3) into (2) gives

D(T₀ − T) = Cφ(T).   (4)

For C = 0 the solution is T = T₀, which is your formula. It lies below Tm for y ≠ 0: the inequality −ln(1 − 4y²) ≥ 4y² gives Tm − T₀ ≥ (4R·Tm − 2W)y²/D, and this is positive because W < 2R·Tm.

The sign and size of the deleted term follow from writing φ as an integral,

φ(T) = ∫ (T′ − T) dT′/T′, taken from T′ = T to T′ = Tm.

For T < Tm the denominator lies between T and Tm, so

(Tm − T)²/(2Tm) ≤ φ(T) ≤ (Tm − T)²/(2T).   (5)

Thus φ is positive and quadratic in the supercooling. The heat capacity changes both Δh and TΔs in first order of Tm − T, but those two changes cancel in Δg.

4. The first correction

Since D > 0, the implicit function theorem allows the solution of (4) to be expanded in C about T₀. Write T = T₀ + δT₁ + δT₂ + …, with δT₁ proportional to C and δT₂ to C². The derivative of φ is φ′(T) = −ln(Tm/T), so (4) becomes

−D(δT₁ + δT₂ + …) = C[φ(T₀) − δT₁ ln(Tm/T₀) + …].

Matching powers of C gives

δT₁ = −Cφ(T₀)/D,   (6)

δT₂ = ε·δT₁,   with ε = (C/D) ln(Tm/T₀).   (7)

Equation (6) is the correction quoted at the start, and ε is the ratio of the next term to it.

The sign can be read from the entropy. For C > 0 the entropy of fusion falls on cooling. Since dΔg/dT = −Δs, the advantage of the crystal over the liquid then grows more slowly than S(Tm − T), and a melt of given composition has to be cooled further before it saturates. For C < 0 the first-order shift is upward.

5. Solving without expansion

Equation (4) can also be solved in closed form, which lets us measure the error of (6). For C > 0 set

t = T/Tm,   a = D/C − 1,   b = D·T₀/(C·Tm) − 1.

Then (4) reads t(a + ln t) = b. With u = a + ln t = b/t this becomes

u·exp(u) = b·exp(a),   T = Tm·b/u.   (8)

Suppose that b > 0, which means S·Tm + 2Wy² > C·Tm. Then u must be positive, and u·exp(u) rises steadily from zero to infinity for positive u. There is therefore one solution: u is the principal branch of the Lambert function at the argument b·exp(a).

6. Near the melting point

Expanding T₀ for small y, with ln(1 − 4y²) = −4y² + O(y⁴), gives

Tm − T₀ = κy² + O(y⁴),   κ = (4R·Tm − 2W)/S.

By (5), φ(T₀) approaches κ²y⁴/(2Tm), and D approaches S, so

δT₁ = −[Cκ²/(2S·Tm)] y⁴ + O(y⁶).   (9)

The ratio ε is itself of order y², so δT₂ begins at y⁶. The heat-capacity change thus leaves both the height and the curvature of the liquidus at its maximum unchanged.

7. Size in a model Ga–As melt

I use a model with four assumed round parameters, so the numbers below belong to this model and are not measured properties of GaAs:

Tm = 1500 K,
S = 70 J/(mol K), per mole of pairs,
W = −20 kJ/mol, per mole of atoms,
C = 10 J/(mol K), per mole of pairs.

The negative W satisfies the premise of a single liquid, and b > 0 holds over the whole range. The last column of the table is the full shift, obtained from (8).

As (percent) | T₀ (K) | φ(T₀) (K) | δT₁ (K) | ε | T − T₀ (K)
10 | 1256.1 | 21.0 | −2.67 | 0.023 | −2.74
20 | 1375.6 | 5.30 | −0.719 | 0.012 | −0.728
30 | 1447.2 | 0.941 | −0.132 | 0.0050 | −0.132
40 | 1487.1 | 0.0558 | −0.00794 | 0.0012 | −0.00795
50 | 1500.0 | 0 | 0 | 0 | 0

The growth of the correction toward the Ga-rich end also holds between the rows. To see this, write |δT₁| = C·T₀φ(T₀)/(S·Tm + 2Wy²). For W < 0, both the denominator and T₀ fall as |y| grows. The derivative of Tφ(T) is Tm − T − 2T ln(Tm/T), which is negative for Tm/2 < T < Tm because ln(Tm/T) > 1 − T/Tm. All our T₀ exceed Tm/2, so the numerator rises as T₀ falls, and |δT₁| is largest at 10 percent As.

At that composition the uncorrected liquidus lies 244 K below the melting point. There the heat capacity lowers Δh by 2.44 kJ/mol and TΔs by 2.23 kJ/mol. What survives in Δg is Cφ = 0.210 kJ/mol, against a leading term S(Tm − T₀) = 17.1 kJ/mol.

The first-order lowering of 2.67 K is 1.1 percent of the depression below Tm. It falls short of the full shift by 2.3 percent of that shift. Adding δT₂ = −0.0605 K leaves a remainder of 0.0018 K. For another value of C, the columns δT₁ and ε scale in proportion.

In the quartic law (9) the model has κ = 1284 K and Cκ²/(2S·Tm) = 78.5 K. This gives a lowering of 0.00785 K at 40 percent As and 2.01 K at 10 percent As. The first is within 2 percent of (6), while the second is too small by more than a fifth, so the Ga-rich end calls for (6) itself.

8. The same correction as a change of solubility

If you fix the temperature and ask for the As content of the saturated melt, vary x in (2). The derivative of its left side with respect to x is (1 − 2x){RT/[x(1 − x)] − 2W}. Let x₀ < 1/2 be the saturated composition for C = 0. To first order in C,

δx = Cφ(T) / [(1 − 2x₀){RT/[x₀(1 − x₀)] − 2W}].   (10)

The denominator is positive on the Ga-rich branch, so a positive C raises the solubility of As. At 1256.1 K, where x₀ = 0.1, the model gives δx = 0.00168, a relative increase of 1.7 percent. Solving (2) and (3) numerically at this temperature gives an increase in x of 0.00169.

9. What it does to a value of W taken from the liquidus

Suppose that a point (x, T) obeys (4), and you solve your original formula for the interaction parameter. You obtain the apparent value

W(app) = (D·T − S·Tm)/(2y²) = W − Cφ(T)/(2y²).   (11)

In the model this is −20.03 kJ/mol at 40 percent As and −20.67 kJ/mol at 10 percent As, although W is −20 kJ/mol throughout. An omitted heat-capacity change therefore appears as an interaction parameter that drifts along the liquidus. No other constant W can absorb it over the whole range, because ∂T₀/∂W = 2y²/D starts at y² and the correction (9) starts at y⁴.

At a single composition the effects can be traded against each other. With ∂T₀/∂S = (Tm − T₀)/D at fixed Tm, the shift δT₁ is matched to first order by a change of −Cφ(T₀)/(2y²) in W, or by a change of −Cφ(T₀)/(Tm − T₀) in S. In the model at 10 percent As, leaving out C thus moves the liquidus as much as an error of 0.66 kJ/mol in W or an error of 1.2 percent in S.